# Metal Removal from a Denuded Zone with Perfect and Finite Sinks: a numerical check

```python
"""
Removal of a dissolved metal from a denuded zone of depth d.
Result under test: with a reflecting surface at x=0 and perfect sinks beyond
x=d, the slowest mode of the excess concentration has tau = 4 d^2/(pi^2 D).
D: diffusivity; L: penetration length into a region with finite sinks;
kappa: wavenumber of the slowest mode. Lengths are in um and times in s,
unless a name says otherwise. Material parameters are rough typical values
for interstitial iron in silicon with oxide precipitates.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KB = constants.k / constants.e          # eV/K
zone = 40.0
wafer = 700.0
temperature = 773.0
hold = 600.0
prefactor_cm2 = 1.0e-3
migration_eV = 0.67
sink_density_cm3 = 1.0e10
sink_radius = 0.05
initial_cm3 = 1.0e12
acceptors_cm3 = 1.0e15
binding_eV = 0.60
solubility_prefactor_cm3 = 1.8e26
solution_eV = 2.94
lattice_nm = 0.543


def check(value, expected, rtol):
    assert np.isclose(value, expected, rtol=rtol, atol=0.0), (value, expected)


def diffusivity(T, energy=migration_eV):
    return prefactor_cm2 * 1e8 * np.exp(-energy / (KB * T))


D = diffusivity(temperature)
tau = 4 * zone**2 / (np.pi**2 * D)


def surface_series(u):
    n = np.arange(60)
    m = 2 * n + 1
    return 4 / np.pi * np.sum((-1.0)**n / m * np.exp(-m**2 * u))


def mean_series(u):
    m = 2 * np.arange(60) + 1
    return 8 / np.pi**2 * np.sum(np.exp(-m**2 * u) / m**2)


def operator(cells, penetration=None, absorbing_surface=False):
    """Finite-volume form of -d2/dx2 plus any distributed sink term."""
    h = zone / cells
    extra = 0 if penetration is None else int(round(12 * penetration / h))
    diagonal = np.full(cells + extra, 2 / h**2)
    diagonal[0] = (3 if absorbing_surface else 1) / h**2
    diagonal[-1] = (3 if penetration is None else 1) / h**2
    if penetration is not None:
        diagonal[cells:] += 1 / penetration**2
    return diagonal, np.full(cells + extra - 1, -1 / h**2)


# Spectrum and evolution with perfect sinks
rates, vectors = eigh_tridiagonal(*operator(400))
for n in range(3):
    check(1 / (D * rates[n]), tau / (2 * n + 1)**2, 1e-4)
weights = vectors.sum(axis=0)
for u in (0.1, 0.25, 1.0, 3.0):
    profile = vectors @ (weights * np.exp(-D * rates * u * tau))
    check(profile[0], surface_series(u), 1e-3)
    check(profile.mean(), mean_series(u), 1e-3)
absorbing_rates = eigh_tridiagonal(*operator(400, absorbing_surface=True),
                                   eigvals_only=True)
tau_absorbing = zone**2 / (np.pi**2 * D)
check(1 / (D * absorbing_rates[0]), tau_absorbing, 1e-4)

# Lower bound on the decay rate of the integral of c^2 (c: excess
# concentration), with a trial profile 1-x^2 on unit depth
k0 = np.pi / 2
gradient_norm = quad(lambda x: 4 * x**2, 0, 1)[0]
profile_norm = quad(lambda x: (1 - x**2)**2, 0, 1)[0]
remainder = quad(lambda x: (-2 * x + (1 - x**2) * k0 * np.tan(k0 * x))**2,
                 0, 1)[0]
check(gradient_norm - k0**2 * profile_norm, remainder, 1e-6)
trial_ratio = gradient_norm / profile_norm / k0**2
assert trial_ratio > 1

# Lateral variation, in a box twice as wide as the zone is deep
depth_diag, depth_off = operator(12)
depth_matrix = (np.diag(depth_diag) + np.diag(depth_off, 1)
                + np.diag(depth_off, -1))
h_side = zone / 12
side_diag = np.full(24, 2 / h_side**2)
side_diag[[0, -1]] = 1 / h_side**2
side_off = np.full(23, -1 / h_side**2)
side_matrix = (np.diag(side_diag) + np.diag(side_off, 1)
               + np.diag(side_off, -1))
plane = (np.kron(depth_matrix, np.eye(24))
         + np.kron(np.eye(12), side_matrix))
plane_rates = np.linalg.eigvalsh(plane)
check(plane_rates[0], (np.pi / (2 * zone))**2, 3e-3)
check(plane_rates[1], (np.pi / (2 * zone))**2
      + (np.pi / (2 * zone))**2, 3e-3)


# Direct time integration, with a concentration floor or changing temperature
def march(diffusivity_at, duration, floor=0.0, cells=60):
    h = zone / cells

    def slope(t, c):
        padded = np.concatenate(([c[0]], c, [2 * floor - c[-1]]))
        return diffusivity_at(t) * np.diff(padded, 2) / h**2

    result = solve_ivp(slope, (0, duration), np.ones(cells), method="LSODA",
                       rtol=1e-8, atol=1e-11, lband=1, uband=1)
    assert result.success
    return result.y[0, -1]


check(march(lambda t: D, hold, floor=0.2),
      0.2 + 0.8 * surface_series(hold / tau), 1e-3)


def cooling_equivalent(rate):
    """Time at the hold temperature with the same integral of D dt."""
    return quad(diffusivity, 300, temperature)[0] / (rate * D)


furnace_rate = 5 / 60
rapid_rate = 20.0
furnace_time = cooling_equivalent(furnace_rate)
rapid_time = cooling_equivalent(rapid_rate)
cooled_surface = march(lambda t: diffusivity(temperature - furnace_rate * t),
                       (temperature - 300) / furnace_rate)
check(cooled_surface, surface_series(furnace_time / tau), 2e-3)


# Dilute spherical sinks against the slowest mode of a single spherical cell
def cell_rate(radius, cell_radius):
    gap = cell_radius - radius
    guess = np.sqrt(3 * radius / cell_radius**3)
    root = brentq(lambda k: np.sin(k * gap)
                  - k * cell_radius * np.cos(k * gap),
                  0.5 * guess, np.pi / (2 * gap))
    return root**2


sink_density = sink_density_cm3 * 1e-12
L = 1 / np.sqrt(4 * np.pi * sink_density * sink_radius)
cell_radius = (3 / (4 * np.pi * sink_density))**(1 / 3)
sink_rate_ratio = cell_rate(sink_radius, cell_radius) * L**2
check(sink_rate_ratio, 1, 0.05)
dilute_ratio = (cell_rate(sink_radius / 10, cell_radius)
                / (4 * np.pi * sink_density * sink_radius / 10))
check(dilute_ratio, 1, 0.005)


# Denuded zone joined to a bulk with finite sinks
def phase(length_ratio):
    return brentq(lambda y: np.cos(y) - y * length_ratio, 0, np.pi / 2)


y = phase(L / zone)
kappa = y / zone
q = kappa * np.tan(y)
tau_finite = 1 / (D * kappa**2)
tau_shifted = 4 * (zone + L)**2 / (np.pi**2 * D)
amplitude = 2 / (kappa * np.sin(y) * (zone + 1 / q))
finite_rates, finite_vectors = eigh_tridiagonal(*operator(200, L))
finite_weights = finite_vectors.sum(axis=0)


def finite_surface(t):
    return finite_vectors[0] @ (finite_weights
                                * np.exp(-D * finite_rates * t))


check(1 / (D * finite_rates[0]), tau_finite, 1e-3)
check(finite_surface(hold), amplitude * np.exp(-hold / tau_finite), 2e-3)
check(tau_shifted, tau_finite, 0.02)
for ratio in (0.05, 0.025):
    y_small = phase(ratio)
    deficit = np.pi / 2 - y_small * (1 + ratio)
    check(deficit, (y_small * ratio)**3 / 6, 0.01)
assert tau_finite > tau

time_perfect = tau * np.log(100 * 4 / np.pi)
time_finite = tau_finite * np.log(100 * amplitude)
check(surface_series(time_perfect / tau), 0.01, 1e-6)
check(finite_surface(time_finite), 0.01, 3e-3)

# Fast reversible pairing and the count of sites beside an acceptor
free_rate = 1 / tau
release = 1e4 * free_rate
capture = 0.5 * release
pair_matrix = np.array([[free_rate + capture, -release],
                        [-capture, release]])
check(min(np.linalg.eigvals(pair_matrix).real), free_rate / 1.5, 1e-3)
fcc = np.array([(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)])
interstices = np.vstack((fcc + 2, fcc + 3))     # quarters of the cube edge
neighbours = sum(int(np.sum((site + 4 * np.array(shift))**2) == 3)
                 for site in interstices
                 for shift in itertools.product((-2, -1, 0, 1), repeat=3))
assert neighbours == 4
site_density_cm3 = len(interstices) / (lattice_nm * 1e-7)**3
pair_ratio = (neighbours * acceptors_cm3 / site_density_cm3
              * np.exp(binding_eV / (KB * temperature)))
solubility = solubility_prefactor_cm3 * np.exp(
    -solution_eV / (KB * temperature))
assert solubility < 0.01 * initial_cm3
one_term = 4 / np.pi * np.exp(-0.25)
one_term_error = one_term / surface_series(0.25) - 1
colder_ratio = D / diffusivity(temperature - 10)
energy_ratio = D / diffusivity(temperature, migration_eV + 0.02)

print(f"Denuded depth d: {zone:.0f} um")
print(f"Hold temperature: {temperature:.0f} K")
print(f"Hold time: {hold:.0f} s")
print(f"Diffusivity prefactor (rough): {prefactor_cm2:.1e} cm2/s")
print(f"Migration energy (rough): {migration_eV:.2f} eV")
print(f"Thermal energy kT: {KB * temperature:.5f} eV")
print(f"Diffusivity D: {D * 1e-8:.3e} cm2/s")
print(f"Perfect-sink time constant tau: {tau:.1f} s = {tau / 60:.2f} min")
print(f"Second-mode time constant: {tau / 9:.1f} s")
print(f"Absorbing-surface time constant: {tau_absorbing:.1f} s")
print(f"Trial-profile rate / lowest rate: {trial_ratio:.5f} (no unit)")
print(f"One-term surface error at tau/4: {100 * one_term_error:.2f} %")
print(f"Hold time / tau: {hold / tau:.3f} (no unit)")
print(f"Surface left, perfect sinks: {100*surface_series(hold/tau):.3f} %")
print(f"Zone mean left, perfect sinks: {100*mean_series(hold/tau):.3f} %")
print(f"Time to 1% at surface, perfect sinks: {time_perfect:.0f} s")
print(f"Precipitate density (rough): {sink_density_cm3:.1e} cm^-3")
print(f"Precipitate radius (rough): {sink_radius * 1000:.0f} nm")
print(f"Penetration length L: {L:.2f} um")
print(f"L/d: {L / zone:.4f} (no unit)")
print(f"Radius of cell per precipitate: {cell_radius:.2f} um")
print(f"Cell rate / dilute-sink rate: {sink_rate_ratio:.4f} (no unit)")
print(f"Bulk sink time L^2/D: {L**2 / D:.1f} s")
print(f"Finite-sink kappa*d: {y:.4f} rad")
print(f"Finite-sink time constant: {tau_finite:.1f} s")
print(f"Shifted-depth estimate: {tau_shifted:.1f} s")
print(f"Finite-sink tau / perfect tau: {tau_finite / tau:.3f} (no unit)")
print(f"Finite-sink surface amplitude A: {amplitude:.4f} (no unit)")
print(f"Surface left, finite sinks: {100 * finite_surface(hold):.2f} %")
print(f"Time to 1% at surface, finite sinks: {time_finite:.0f} s")
print(f"Wafer thickness: {wafer:.0f} um")
print(f"Half core thickness / L: {(wafer/2 - zone)/L:.1f} (no unit)")
print(f"Initial iron: {initial_cm3:.1e} cm^-3")
print(f"Solubility prefactor (rough): {solubility_prefactor_cm3:.1e} cm^-3")
print(f"Solution energy (rough): {solution_eV:.2f} eV")
print(f"Solubility floor (rough): {solubility:.1e} cm^-3")
print(f"Iron per precipitate: {initial_cm3/sink_density_cm3:.0f} atoms")
print(f"Acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"Pair binding energy (rough): {binding_eV:.2f} eV")
print(f"Silicon lattice constant: {lattice_nm:.3f} nm")
print(f"Interstitial site density: {site_density_cm3:.2e} cm^-3")
print(f"Paired/free iron, upper estimate: {pair_ratio:.2e} (no unit)")
print(f"Tau factor if 10 K colder: {colder_ratio:.3f} (no unit)")
print(f"Tau factor if barrier +0.02 eV: {energy_ratio:.3f} (no unit)")
print(f"Furnace cooling rate: {furnace_rate * 60:.0f} K/min")
print(f"Furnace cooling, equivalent hold: {furnace_time:.0f} s")
print(f"Furnace equivalent / tau: {furnace_time / tau:.2f} (no unit)")
print(f"Surface left by furnace cooling alone, perfect sinks: {100*cooled_surface:.3f} %")
print(f"Rapid cooling rate: {rapid_rate:.0f} K/s")
print(f"Rapid cooling, equivalent hold: {rapid_time:.2f} s")
print("OK")
```

It prints:

```
Denuded depth d: 40 um
Hold temperature: 773 K
Hold time: 600 s
Diffusivity prefactor (rough): 1.0e-03 cm2/s
Migration energy (rough): 0.67 eV
Thermal energy kT: 0.06661 eV
Diffusivity D: 4.283e-08 cm2/s
Perfect-sink time constant tau: 151.4 s = 2.52 min
Second-mode time constant: 16.8 s
Absorbing-surface time constant: 37.8 s
Trial-profile rate / lowest rate: 1.01321 (no unit)
One-term surface error at tau/4: 4.67 %
Hold time / tau: 3.963 (no unit)
Surface left, perfect sinks: 2.420 %
Zone mean left, perfect sinks: 1.541 %
Time to 1% at surface, perfect sinks: 734 s
Precipitate density (rough): 1.0e+10 cm^-3
Precipitate radius (rough): 50 nm
Penetration length L: 12.62 um
L/d: 0.3154 (no unit)
Radius of cell per precipitate: 2.88 um
Cell rate / dilute-sink rate: 1.0321 (no unit)
Bulk sink time L^2/D: 37.2 s
Finite-sink kappa*d: 1.1871 rad
Finite-sink time constant: 265.1 s
Shifted-depth estimate: 262.0 s
Finite-sink tau / perfect tau: 1.751 (no unit)
Finite-sink surface amplitude A: 1.3558 (no unit)
Surface left, finite sinks: 14.10 %
Time to 1% at surface, finite sinks: 1302 s
Wafer thickness: 700 um
Half core thickness / L: 24.6 (no unit)
Initial iron: 1.0e+12 cm^-3
Solubility prefactor (rough): 1.8e+26 cm^-3
Solution energy (rough): 2.94 eV
Solubility floor (rough): 1.2e+07 cm^-3
Iron per precipitate: 100 atoms
Acceptor density: 1.0e+15 cm^-3
Pair binding energy (rough): 0.60 eV
Silicon lattice constant: 0.543 nm
Interstitial site density: 5.00e+22 cm^-3
Paired/free iron, upper estimate: 6.53e-04 (no unit)
Tau factor if 10 K colder: 1.141 (no unit)
Tau factor if barrier +0.02 eV: 1.350 (no unit)
Furnace cooling rate: 5 K/min
Furnace cooling, equivalent hold: 779 s
Furnace equivalent / tau: 5.14 (no unit)
Surface left by furnace cooling alone, perfect sinks: 0.743 %
Rapid cooling rate: 20 K/s
Rapid cooling, equivalent hold: 3.24 s
OK
```
